# Length and velocity oscillator strengths in time-dependent Hartree-Fock and configuration interaction singles: a numerical check

```python
"""
Result under test: for a closed-shell atom in a nearly complete basis, full
time-dependent Hartree-Fock (TDHF) gives equal length and velocity oscillator
strengths, while configuration interaction singles (CIS) does not.
Rydberg units: kinetic energy -nabla^2, repulsion 2/r12, energy Ry, length a0.
  A, B   singlet excitation and coupling matrices (CIS keeps A only)
  X, Y   excitation and de-excitation amplitudes, X.X - Y.Y = 1
  d, v   orbital matrix elements of z and of -2 d/dz (virtual-occupied)
  D = sqrt2 d.(X+Y), W = sqrt2 v.(X-Y), f_L = omega D^2, f_V = W^2/omega
  Claims: v = (A-B)d;  TDHF: W = omega D;  CIS: omega D - W = sqrt2 d.B.X
Example: free Mg atom, 3s^2 -> 3s3p singlet P. pyscf works in hartree, so its
energies are doubled here.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from pyscf import gto, scf, ao2mo, fci

RY_EV = sc.value('Rydberg constant times hc in eV')
BOHR_NM = sc.value('Bohr radius') * 1e9
ROOT2 = np.sqrt(2.0)
Z_IRREP = 5      # label of B1u (the symmetry of z) in D2h; products are XOR
LOW_VIRTUAL = 20.0   # Ry, limit of the orbital-by-orbital identity test


def wavelength_nm(energy_ry):
    return sc.h * sc.c / (energy_ry * RY_EV * sc.e) * 1e9


def even_tempered(beta, ranges):
    exponents = 0.01 * beta ** np.arange(40)
    return [[l, [float(x), 1.0]] for l, (low, high) in ranges.items()
            for x in exponents if low < x < high]


# equal s and p exponents: z times any s orbital is then exactly in the span
MG_RANGES = {0: (0.009, 2e4), 1: (0.009, 2e4), 2: (0.02, 7e2)}


def z_and_velocity(mol):
    """AO matrices of z and of -2 d/dz (integrals by parts give the sign)."""
    return (mol.intor('int1e_r', comp=3)[2],
            2.0 * mol.intor('int1e_ipovlp', comp=3)[2])


def magnesium(beta, relativistic=False):
    """HF orbitals, then A, B, d, v for z-polarized singlet excitations."""
    basis = {'Mg': even_tempered(beta, MG_RANGES)}
    mol = gto.M(atom='Mg 0 0 0', basis=basis, symmetry='D2h', verbose=0)
    eri = mol.intor('int2e', aosym='s8')
    mf = scf.RHF(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    mf._eri = eri
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    order = np.argsort(mf.mo_energy)
    irrep = np.array(mf.mo_coeff.orbsym)[order]
    coeff = np.array(mf.mo_coeff)[:, order]
    eps = np.array(mf.mo_energy)[order]
    nocc = mol.nelectron // 2
    co, cv = coeff[:, :nocc], coeff[:, nocc:]
    nv = cv.shape[1]
    ovov = ao2mo.general(eri, (co, cv, co, cv), compact=False)
    ovov = ovov.reshape(nocc, nv, nocc, nv)
    oovv = ao2mo.general(eri, (co, co, cv, cv), compact=False)
    oovv = oovv.reshape(nocc, nocc, nv, nv)
    i, a = np.nonzero((irrep[:nocc, None] ^ irrep[None, nocc:]) == Z_IRREP)
    ic, ac = i[:, None], a[:, None]
    direct = ovov[ic, ac, i, a]
    A = 2 * (np.diag(eps[nocc + a] - eps[i]) + 2 * direct
             - oovv[ic, i, ac, a])
    B = 2 * (2 * direct - ovov[ic, a, i, ac])
    z_ao, v_ao = z_and_velocity(mol)
    d_all = cv.T @ z_ao @ co
    d, v = d_all[a, i], (cv.T @ v_ao @ co)[a, i]
    # the symmetry block must hold the whole z dipole
    assert abs(np.sum(d_all ** 2) - np.sum(d ** 2)) < 1e-7
    return dict(mol=mol, eri=eri, mf=mf, coeff=coeff, eps=eps, irrep=irrep,
                nocc=nocc, occ=i, virtual_ry=2 * eps[nocc + a],
                A=A, B=B, d=d, v=v, basis=basis)


def solve_tdhf(A, B):
    """omega, X+Y and X-Y (columns) from the reduced symmetric problem."""
    L = np.linalg.cholesky(A - B)     # fails unless A-B is positive definite
    w2, Z = eigh(L.T @ (A + B) @ L)
    assert w2[0] > 0
    w = np.sqrt(w2)
    plus = L @ Z / np.sqrt(w)
    return w, plus, (A + B) @ plus / w


def strengths(w, plus, minus, d, v):
    D, W = ROOT2 * d @ plus, ROOT2 * v @ minus
    sign = np.where(D < 0, -1.0, 1.0)
    return dict(w=w, D=D * sign, W=W * sign, fL=w * D ** 2, fV=W ** 2 / w,
                sign=sign)


def both_methods(s):
    w, plus, minus = solve_tdhf(s['A'], s['B'])
    td = strengths(w, plus, minus, s['d'], s['v'])
    td['Y2'] = np.sum((plus[:, 0] - minus[:, 0]) ** 2) / 4
    wc, X = eigh(s['A'])
    ci = strengths(wc, X, X, s['d'], s['v'])
    ci['G'] = ROOT2 * (s['d'] @ s['B'] @ X) * ci['sign']
    return td, ci


def identity_errors(s, td):
    """Mismatch of v=(A-B)d: all virtuals, low virtuals, and as strength."""
    r = s['v'] - (s['A'] - s['B']) @ s['d']
    low = s['virtual_ry'] < LOW_VIRTUAL
    norm = np.linalg.norm
    lost = np.sum((td['W'] - td['w'] * td['D']) ** 2 / td['w'])
    return norm(r) / norm(s['v']), norm(r[low]) / norm(s['v'][low]), lost


# ---- three bases of growing density ---------------------------------------
betas = [4.0, 3.2, 2.5]
print('Mg atom, 3s3p singlet P; strengths f have no unit')
systems, results, errors = [], [], []
for beta in betas:
    s = magnesium(beta)
    td, ci = both_methods(s)
    err = identity_errors(s, td)
    print(f"exponent ratio {beta}: {s['mol'].nao_nr()} functions")
    print(f"  relative mismatch of v=(A-B)d: all virtuals {err[0]:.1e},"
          f" below {LOW_VIRTUAL:.0f} Ry {err[1]:.1e};"
          f" strength in mismatch {err[2]:.1e}")
    print(f"  TDHF f_L {td['fL'][0]:.4f} f_V {td['fV'][0]:.4f};"
          f" CIS f_L {ci['fL'][0]:.4f} f_V {ci['fV'][0]:.4f}")
    systems.append(s)
    results.append((td, ci))
    errors.append(err)
small, medium, large = systems
td, ci = results[-1]
# tight Gaussians near the nucleus converge slowly in the plain norm, so the
# identity is tested for low virtuals and, over all states, by strength
assert errors[-1][1] < 0.02
assert errors[-1][2] < 0.05 and errors[-1][2] < errors[0][2]
td_gap = abs(td['fL'][0] / td['fV'][0] - 1)
ci_gap = ci['fL'][0] / ci['fV'][0] - 1
ci_gap_medium = results[1][1]['fL'][0] / results[1][1]['fV'][0] - 1
assert td_gap < 2e-3
assert abs(ci_gap) > 0.05 and abs(ci_gap - ci_gap_medium) < 0.02

# CIS gap: gradient integrals on one side, coupling matrix B on the other
gap_seen = ci['w'][0] * ci['D'][0] - ci['W'][0]
assert abs(gap_seen - ci['G'][0]) < 2e-3 * ci['w'][0] * ci['D'][0]

# sum rules
N = large['mol'].nelectron
excess = 2 * large['d'] @ large['B'] @ large['d']
print('Densest basis:')
print(f"electrons {N}; TDHF sum f_L {td['fL'].sum():.4f},"
      f" sum f_V {td['fV'].sum():.4f}")
print(f"CIS sum f_L {ci['fL'].sum():.4f}; N + 2d.B.d {N + excess:.4f}")
assert abs(td['fL'].sum() - N) < 0.05 and abs(td['fV'].sum() - N) < 0.05
assert abs(ci['fL'].sum() - N - excess) < 0.05

for name, r in (('TDHF', td), ('CIS', ci)):
    print(f"{name} excitation energy {r['w'][0]:.5f} Ry"
          f" = {r['w'][0] * RY_EV:.3f} eV = {wavelength_nm(r['w'][0]):.1f} nm")
    print(f"{name} D {r['D'][0]:.4f} a0, omega*D "
          f"{r['w'][0] * r['D'][0]:.5f} Ry a0, W {r['W'][0]:.5f} Ry a0")
print(f"TDHF de-excitation weight Y.Y {td['Y2']:.4f}")
print(f"TDHF |f_L/f_V - 1| {100 * td_gap:.4f} %")
print(f"CIS f_L/f_V - 1 {100 * ci_gap:.2f} %")
print(f"CIS gap omega*D - W {gap_seen:.5f} Ry a0")
print(f"CIS gap from B, G {ci['G'][0]:.5f} Ry a0")

# ---- TDHF solver against the full non-symmetric problem --------------------
A, B = small['A'], small['B']
roots = np.linalg.eigvals(np.block([[A, B], [-B, -A]]))
lowest = np.min(roots.real[roots.real > 0])
assert abs(lowest - results[0][0]['w'][0]) < 1e-6

# ---- TDHF spectrum against HF in a finite static field ---------------------
mol0 = gto.M(atom='Mg 0 0 0', basis=small['basis'], verbose=0)
z_ao, _ = z_and_velocity(mol0)
h_ao = scf.hf.get_hcore(mol0)
dm_start = np.array(small['mf'].make_rdm1())
field = 5e-4                     # hartree atomic units
mean_z = []
for f in (field, -field):
    mf = scf.RHF(mol0)
    mf._eri = small['eri']
    mf.get_hcore = lambda *args, f=f: h_ao + f * z_ao
    mf.conv_tol = 1e-11
    mf.kernel(dm0=dm_start)
    assert mf.converged
    mean_z.append(np.sum(np.array(mf.make_rdm1()) * z_ao))
alpha_field = -(mean_z[0] - mean_z[1]) / (2 * field)
td_small = results[0][0]
alpha_sum = 4 * np.sum(td_small['fL'] / td_small['w'] ** 2)
print(f"polarizability, sparsest basis: finite field {alpha_field:.3f} a0^3,"
      f" TDHF sum {alpha_sum:.3f} a0^3")
assert abs(alpha_sum / alpha_field - 1) < 2e-3


# ---- frozen core: only 3s excitations kept ---------------------------------
def frozen_core(s):
    act = s['occ'] == s['nocc'] - 1
    w, plus, minus = solve_tdhf(s['A'][np.ix_(act, act)],
                                s['B'][np.ix_(act, act)])
    return act, minus, strengths(w, plus, minus, s['d'][act], s['v'][act])


act, minus, fz = frozen_core(large)
M = large['A'] - large['B']
core_gap = fz['W'][0] - fz['w'][0] * fz['D'][0]
core_pred = ROOT2 * fz['sign'][0] * (
    M[np.ix_(act, ~act)] @ large['d'][~act]) @ minus[:, 0]
print(f"frozen-core TDHF: energy {fz['w'][0] * RY_EV:.3f} eV,"
      f" f_L {fz['fL'][0]:.4f}, f_V {fz['fV'][0]:.4f}")
print(f"frozen-core gap W - omega*D {core_gap:.5f} Ry a0,"
      f" predicted {core_pred:.5f} Ry a0")
assert abs(core_gap - core_pred) < 1e-3 * abs(fz['W'][0])
assert abs(core_gap) > 3 * abs(core_gap - core_pred)

# ---- one electron: hydrogen 1s-2p, where CIS must agree --------------------
molh = gto.M(atom='H 0 0 0', spin=1, verbose=0, basis={
    'H': even_tempered(2.5, {0: (0.009, 2e3), 1: (0.009, 2e2)})})
erih, sh = molh.intor('int2e', aosym='s8'), molh.intor('int1e_ovlp')
hh = scf.hf.get_hcore(molh)
ground = eigh(hh, sh)[1][:, 0]
vj, vk = scf.hf.dot_eri_dm(erih, np.outer(ground, ground), hermi=1)
eh, ch = eigh(hh + vj - vk, sh)
c1, cv = ch[:, :1], ch[:, 1:]
nv = cv.shape[1]
ex = ao2mo.general(erih, (c1, cv, c1, cv), compact=False).reshape(nv, nv)
co = ao2mo.general(erih, (c1, c1, cv, cv), compact=False).reshape(nv, nv)
wh, Xh = eigh(2 * (np.diag(eh[1:] - eh[0]) + ex - co))
zh, vh = z_and_velocity(molh)
n2 = wh < wh[0] + 0.01
fLh = np.sum((wh * ((cv.T @ zh @ c1)[:, 0] @ Xh) ** 2)[n2])
fVh = np.sum((((cv.T @ vh @ c1)[:, 0] @ Xh) ** 2 / wh)[n2])
f_closed = 2 ** 13 / 3 ** 9
print(f"hydrogen 1s-2p: CIS f_L {fLh:.5f}, f_V {fVh:.5f},"
      f" closed form {f_closed:.5f}")
assert abs(fLh - f_closed) < 1e-3 and abs(fVh - f_closed) < 1e-3


# ---- neglected effects -----------------------------------------------------
def pair_ci(h, eri4, irrep, target):
    """Singlet two-electron states of one symmetry as symmetric matrices."""
    n = len(h)
    p, q = np.triu_indices(n)
    keep = (irrep[p] ^ irrep[q]) == target
    p, q = p[keep], q[keep]
    norm = 1 / np.sqrt(2.0 * (1 + (p == q)))
    one, P, Q = np.eye(n), p[:, None], q[:, None]

    def element(r, s):
        return h[P, r] * one[Q, s] + h[Q, s] * one[P, r] + eri4[P, r, Q, s]
    H = 2 * norm[:, None] * norm * (element(p, q) + element(q, p))
    energy, vec = eigh(H)
    wave = np.zeros((n, n))
    np.add.at(wave, (p, q), norm * vec[:, 0])
    np.add.at(wave, (q, p), norm * vec[:, 0])
    return energy[0], wave


ncore = medium['nocc'] - 1
core = medium['coeff'][:, :ncore]
vj, vk = scf.hf.dot_eri_dm(medium['eri'], 2 * core @ core.T, hermi=1)
h_val = scf.hf.get_hcore(medium['mol']) + vj - 0.5 * vk
chosen = np.nonzero(medium['eps'] < 4.0)[0]
chosen = chosen[chosen >= ncore]
c = np.ascontiguousarray(medium['coeff'][:, chosen])
n = len(chosen)
h1 = c.T @ h_val @ c
eri4 = ao2mo.general(medium['eri'], (c, c, c, c), compact=False)
eri4 = eri4.reshape(n, n, n, n)
sym = medium['irrep'][chosen]
m = 15                            # small subspace for a check of pair_ci
h_sub = np.ascontiguousarray(h1[:m, :m])
eri_sub = np.ascontiguousarray(eri4[:m, :m, :m, :m])
e_ref = fci.direct_spin0.kernel(h_sub, eri_sub, m, 2)[0]
assert abs(pair_ci(h_sub, eri_sub, sym[:m], 0)[0] - e_ref) < 1e-6
e0, psi0 = pair_ci(h1, eri4, sym, 0)
e1, psi1 = pair_ci(h1, eri4, sym, Z_IRREP)
w_fci = 2 * (e1 - e0)
z_ao, v_ao = z_and_velocity(medium['mol'])
D_fci = 2 * np.sum(psi0 * (c.T @ z_ao @ c @ psi1))
W_fci = 2 * np.sum(psi0 * (c.T @ v_ao @ c @ psi1))
w_frozen = frozen_core(medium)[2]['w'][0]
print(f"valence full CI, middle basis, {n} orbitals: energy"
      f" {w_fci * RY_EV:.3f} eV, f_L {w_fci * D_fci ** 2:.4f},"
      f" f_V {W_fci ** 2 / w_fci:.4f}")
print(f"  full CI minus frozen-core TDHF energy, same basis"
      f" {(w_fci - w_frozen) * RY_EV:.3f} eV")

td_rel = both_methods(magnesium(betas[0], relativistic=True))[0]
print(f"scalar relativity, sparsest basis: TDHF energy shift"
      f" {(td_rel['w'][0] - td_small['w'][0]) * RY_EV:.4f} eV,"
      f" f_L shift {td_rel['fL'][0] - td_small['fL'][0]:.4f}")
orb3s = large['coeff'][:, large['nocc'] - 1]
r_rms = np.sqrt(orb3s @ large['mol'].intor('int1e_r2') @ orb3s)
kr = 2 * np.pi * r_rms * BOHR_NM / wavelength_nm(td['w'][0])
print(f"3s rms radius {r_rms:.3f} a0; kr {kr:.2e}, (kr)^2 {kr ** 2:.1e}")
print('verified')
```

Running it gives:

```
Mg atom, 3s3p singlet P; strengths f have no unit
exponent ratio 4.0: 84 functions
  relative mismatch of v=(A-B)d: all virtuals 1.5e-01, below 20 Ry 1.2e-01; strength in mismatch 8.6e-02
  TDHF f_L 1.6933 f_V 1.6653; CIS f_L 2.1370 f_V 0.8045
exponent ratio 3.2: 97 functions
  relative mismatch of v=(A-B)d: all virtuals 1.9e-01, below 20 Ry 3.7e-02; strength in mismatch 8.2e-03
  TDHF f_L 1.6653 f_V 1.6626; CIS f_L 2.0984 f_V 0.8029
exponent ratio 2.5: 124 functions
  relative mismatch of v=(A-B)d: all virtuals 4.2e-02, below 20 Ry 2.5e-03; strength in mismatch 1.4e-04
  TDHF f_L 1.6583 f_V 1.6584; CIS f_L 2.0893 f_V 0.8003
Densest basis:
electrons 12; TDHF sum f_L 12.0009, sum f_V 11.9992
CIS sum f_L 14.6941; N + 2d.B.d 14.6932
TDHF excitation energy 0.29598 Ry = 4.027 eV = 307.9 nm
TDHF D 2.3670 a0, omega*D 0.70060 Ry a0, W 0.70062 Ry a0
CIS excitation energy 0.30638 Ry = 4.169 eV = 297.4 nm
CIS D 2.6114 a0, omega*D 0.80008 Ry a0, W 0.49517 Ry a0
TDHF de-excitation weight Y.Y 0.0143
TDHF |f_L/f_V - 1| 0.0059 %
CIS f_L/f_V - 1 161.07 %
CIS gap omega*D - W 0.30491 Ry a0
CIS gap from B, G 0.30498 Ry a0
polarizability, sparsest basis: finite field 84.423 a0^3, TDHF sum 84.420 a0^3
frozen-core TDHF: energy 4.059 eV, f_L 1.6687, f_V 1.6528
frozen-core gap W - omega*D -0.00336 Ry a0, predicted -0.00339 Ry a0
hydrogen 1s-2p: CIS f_L 0.41616, f_V 0.41620, closed form 0.41620
valence full CI, middle basis, 36 orbitals: energy 4.290 eV, f_L 1.7664, f_V 1.7253
  full CI minus frozen-core TDHF energy, same basis 0.230 eV
scalar relativity, sparsest basis: TDHF energy shift 0.0110 eV, f_L shift -0.0011
3s rms radius 3.524 a0; kr 3.81e-03, (kr)^2 1.4e-05
verified
```
